\section*{Energy of the self-consistent dipole correction for slab supercells}

\section{A slab with two different faces}

Take a neutral slab whose two faces differ, for example because molecules are adsorbed on one side. Such a slab generally carries a dipole moment along its normal, and the electrostatic potential in the vacuum on one side differs from that on the other. Both vacuum regions are free of field if no field is applied.

A supercell calculation repeats the slab along the normal. The vacuum to the right of one slab is then the vacuum to the left of the next, and a periodic potential cannot have two different levels there. The potential must return to its starting value within one cell, so a field appears in the vacuum. This field belongs to the boundary condition and not to the slab. It polarizes the slab and shifts its energy.

The dipole correction removes the field by adding a linear potential, whose slope follows from the dipole of the current charge density. We want the energy that goes with this potential. For a slab with dipole $m$ per area, in a cell of area $A$ and height $L$, it is $2\pi m^2A/L$. A fixed external field of the same strength would contribute twice as much.

\section{Conventions and the isolated slab}

We use Gaussian atomic units, with energies in hartree (Ha). The charge density $\rho$ is positive for nuclei and negative for electrons. The normal is $z$, and the cell is $-L/2<z<L/2$. We assume that the slab is neutral and that the charge density and the orbitals vanish near $z=\pm L/2$, the position of the \emph{cut}. The planar average and the dipole per area are
\begin{equation}
\bar\rho(z)=\frac1A\int_A\rho\,dx\,dy,\qquad
m=\int_{-L/2}^{L/2} z\,\bar\rho(z)\,dz .
\end{equation}
Moving the origin by $z_0$ changes $m$ by $-z_0\int\bar\rho\,dz=0$, so $m$ does not depend on the origin.

The planar-averaged potential obeys $\phi''=-4\pi\bar\rho$. Since the second derivative of $|z|$ is $2\delta(z)$, a solution is
\begin{equation}
\phi_{\rm iso}(z)=-2\pi\int|z-z'|\,\bar\rho(z')\,dz' .
\end{equation}
To the right of all charge $|z-z'|=z-z'$, and neutrality removes the term with $z$:
\begin{equation}
\phi_{\rm iso}=-2\pi\left(z\int\bar\rho\,dz'-\int z'\bar\rho\,dz'\right)=+2\pi m .
\end{equation}
To the left the sign of $z-z'$ is reversed and $\phi_{\rm iso}=-2\pi m$. The potential is flat on both sides, as an isolated slab without applied field requires, and the step from left to right is $4\pi m$.

\section{What periodicity does to the potential}

The periodic potential $\phi_{\rm per}$ obeys the same Poisson equation inside the cell. The difference of two solutions has zero second derivative, so
\begin{equation}
\phi_{\rm per}(z)=\phi_{\rm iso}(z)+az+b .
\end{equation}
Equal values at the two ends of the cell require
\begin{equation}
0=\phi_{\rm per}(L/2)-\phi_{\rm per}(-L/2)=4\pi m+aL,
\qquad a=-\frac{4\pi m}{L}.
\end{equation}
The slopes at the two ends are then both $a$, so the derivative is periodic too. The constant $b$ is fixed by the usual convention that the average potential, the $\mathbf G=0$ component, is zero. It will drop out. Hence
\begin{equation}
\phi_{\rm iso}=\phi_{\rm per}+\phi_d-b,\qquad
\phi_d(z)=\frac{4\pi m}{L}\,z .
\label{eq:phid}
\end{equation}
The field is minus the slope of the potential, so the vacuum of the periodic cell contains the false field $+4\pi m/L$, and $\phi_d$ cancels it.

Continued periodically, $\phi_d$ is a sawtooth. It falls by $4\pi m$ on crossing the cut towards larger $z$. A layer of dipole density $p$ produces a step $4\pi p$, so the sawtooth corresponds to a layer with $p=-m$ placed in the vacuum, which makes the total dipole of the cell zero.

\section{The energy at fixed density}

The electrostatic energy of the planar-averaged charge is $\frac A2\int\bar\rho\,\phi\,dz$; the factor $\frac12$ prevents each pair of charges from being counted twice. We insert Eq.~(\ref{eq:phid}) for one and the same density:
\begin{align}
E_{\rm iso}-E_{\rm per}
&=\frac A2\int\bar\rho\,(\phi_d-b)\,dz\nonumber\\
&=\frac A2\,\frac{4\pi m}{L}\int z\bar\rho\,dz-\frac{Ab}{2}\int\bar\rho\,dz
=\frac{2\pi m^2A}{L}.
\label{eq:planar}
\end{align}
The last integral vanishes by neutrality.

\subsection*{Charge that varies in the plane}

A real slab also has Fourier components $\rho_{\mathbf g}(z)$ with in-plane reciprocal vectors $\mathbf g\neq0$. Their potentials obey $\phi_{\mathbf g}''-g^2\phi_{\mathbf g}=-4\pi\rho_{\mathbf g}$. For a unit source at $z=0$ the decaying solution is
\begin{equation}
K_g(z)=\frac{2\pi}{g}\,e^{-g|z|},
\end{equation}
because $(e^{-g|z|})''=g^2e^{-g|z|}-2g\,\delta(z)$. The periodic cell adds the same kernel from the images at distances $nL$. If the charge has thickness $d$, a charge and the image of another are at least $L-d$ apart, so the additional terms are of order $e^{-g_1(L-d)}$, where $g_1$ is the length of the shortest nonzero $\mathbf g$. The long-range error sits in the planar average alone.

The kinetic energy and a local or semilocal exchange-correlation energy do not notice the boundary condition if the orbitals vanish at the cut. Self-energies of point nuclei are the same in both geometries. For the total energy we therefore have
\begin{equation}
E_{\rm iso}[\rho]=E_{\rm per}[\rho]+\frac{2\pi m^2A}{L}
+O\!\left(e^{-g_1(L-d)}\right).
\label{eq:main}
\end{equation}

The correction is never negative, whichever way the dipole points. It vanishes for $m=0$, and at fixed $m$ and $A$ it falls only as $1/L$. Adding vacuum is thus a slow remedy for the dipole error. It removes the exponential remainder quickly once $L-d$ is several times $1/g_1$; in a wide lateral cell $g_1$ is small, and with a narrow vacuum the remainder can be as large as the dipole correction itself.

\section{The same result from the field energy}

The sign can be understood from the energy stored in the field. With $\mathcal E=-\phi'$ and $\mathcal E'=4\pi\bar\rho$, integration by parts gives
\begin{equation}
\frac A2\int\bar\rho\,\phi\,dz
=\frac{A}{8\pi}\Big[\mathcal E\phi\Big]_{-L/2}^{L/2}
+\frac{A}{8\pi}\int\mathcal E^2dz .
\end{equation}
The boundary term vanishes in both cases: the isolated slab has no field at the ends, and in the periodic cell $\mathcal E\phi$ has equal values there. Now $\mathcal E_{\rm per}=\mathcal E_{\rm iso}+4\pi m/L$, and the integral of $\mathcal E_{\rm iso}$ is minus the potential step, $-4\pi m$. Hence
\begin{align}
E_{\rm per}-E_{\rm iso}
&=\frac{A}{8\pi}\left[2\,\frac{4\pi m}{L}(-4\pi m)
+L\left(\frac{4\pi m}{L}\right)^2\right]\nonumber\\
&=-\frac{4\pi m^2A}{L}+\frac{2\pi m^2A}{L}=-\frac{2\pi m^2A}{L}.
\end{align}
The false field costs energy through its square. It is opposed to the average field inside the slab, and the cross term gains twice that cost. The uncorrected energy is therefore too low.

\section{Half the energy, the full potential}

In a self-consistent calculation the potential must be the derivative of the energy. A change $\delta\rho$ changes the dipole by $\delta m=\frac1A\int z\,\delta\rho\,d^3r$, so
\begin{equation}
\delta\left(\frac{2\pi m^2A}{L}\right)
=\frac{4\pi mA}{L}\,\delta m
=\int\frac{4\pi m}{L}z\,\delta\rho\,d^3r
=\int\phi_d\,\delta\rho\,d^3r .
\end{equation}
The energy is quadratic in the density, and differentiation supplies the factor 2. The potential to be added is the full $\phi_d$, which an electron feels as the potential energy $-\phi_d$, whereas the energy is
\begin{equation}
\frac12\int\rho\,\phi_d\,d^3r=\frac12\,\frac{4\pi m}{L}\,mA=\frac{2\pi m^2A}{L}.
\end{equation}

Compare a fixed external field $F$, produced by distant sources that do not respond. Its potential is $-Fz$, and the energy of the slab in it is
\begin{equation}
U_F=-F\int z\rho\,d^3r=-AmF .
\end{equation}
This is linear in the density, and its derivative is again the full potential $-Fz$. Suppose that we take the converged $m$ of a corrected calculation, set $F=-4\pi m/L$, and hold this number fixed. The electrons then see the same potential as before, and the old density solves the new equations. The energy term, however, is
\begin{equation}
U_F=\frac{4\pi m^2A}{L},
\end{equation}
twice the dipole correction. The potential alone does not determine the energy; we must also know whether its source changes with the density.

A charging process shows the physical reason. Let the charge density grow as $\lambda\rho$, with $\lambda$ from 0 to 1. The self-generated potential grows along with it as $\lambda\phi_d$, and the work is $\int_0^1\lambda\,d\lambda\int\rho\phi_d\,d^3r$, which is half of $\int\rho\phi_d\,d^3r$. A fixed external potential has its full strength from the start, and no half appears.

\subsection*{Forces}

At the self-consistent density the energy is stationary with respect to the electrons, so only the explicit dependence on a nuclear position contributes to the force. A nucleus of charge $Z_I$ at $z_I$ has $\partial m/\partial z_I=Z_I/A$, and the correction contributes
\begin{equation}
F_I^{(d)}=-\frac{4\pi mA}{L}\,\frac{Z_I}{A}=-\frac{4\pi m}{L}\,Z_I .
\end{equation}
The nuclei, like the electrons, feel the full correcting field.

\section{Two separately converged calculations}

Equation~(\ref{eq:main}) compares energies at one density. If a calculation is first converged without the correction and then with it, the density changes as well. Let $\rho_u$ and $\rho_c$ be the two converged densities, with dipoles $m_u$ and $m_c$ and energies $E_u=E_{\rm per}[\rho_u]$ and $E_c=E_{\rm iso}[\rho_c]$. We neglect the exponential remainder and assume that both are the minima of their functionals. Then
\begin{align}
E_c&\le E_{\rm iso}[\rho_u]=E_u+\frac{2\pi m_u^2A}{L},\\
E_u&\le E_{\rm per}[\rho_c]=E_c-\frac{2\pi m_c^2A}{L},
\end{align}
and together
\begin{equation}
\frac{2\pi m_c^2A}{L}\le E_c-E_u\le\frac{2\pi m_u^2A}{L}.
\label{eq:bounds}
\end{equation}

For linear response we can say more. Let $\alpha$ be the polarizability per area of the isolated slab, so that an applied field $F$ changes its dipole by $\alpha F$. The lowest energy at a prescribed dipole is then
\begin{equation}
E_{\rm iso}(m)=E_c+\frac{A(m-m_c)^2}{2\alpha},
\end{equation}
since minimizing $E_{\rm iso}(m)-AmF$ returns $m-m_c=\alpha F$. Without the correction we minimize $E_{\rm iso}(m)-2\pi m^2A/L$ instead, which gives
\begin{equation}
\frac{m_u-m_c}{\alpha}=\frac{4\pi m_u}{L},\qquad
m_u=\frac{m_c}{1-4\pi\alpha/L}.
\label{eq:mu}
\end{equation}
The stationary point is a minimum if $4\pi\alpha<L$. We use the first relation to eliminate $\alpha$ from the energy:
\begin{align}
E_u-E_c&=\frac{A}{2}(m_u-m_c)\frac{4\pi m_u}{L}-\frac{2\pi m_u^2A}{L}\nonumber\\
&=-\frac{2\pi A\,m_cm_u}{L}.
\label{eq:product}
\end{align}
The energy difference contains the product of the two dipoles.

An ideal metal slab illustrates Eq.~(\ref{eq:mu}). A field $F$ induces surface charges $\pm F/4\pi$ a distance $d$ apart, so $\alpha=d/4\pi$ and $m_u=m_cL/(L-d)$. The false field $4\pi m_u/L$ becomes $4\pi m_c/(L-d)$: the whole step $4\pi m_c$ now drops across the vacuum of width $L-d$, because the metal screens its interior.

\section{A self-consistent example}

The model has one electron per cell of area $A=50$ bohr$^2$, hence $N=1/A$ electrons per area, all in the lowest subband $\psi(z)$. A Gaussian well $w(z)$ of depth 0.80 Ha and width 2.0 bohr at $z=0$ binds them; here and below the width of a Gaussian is its standard deviation $\sigma$, as in $e^{-z^2/2\sigma^2}$. The ionic charge is a Gaussian sheet of width 1.0 bohr centred at $z=1.0$ bohr, and this displacement creates the dipole. The electrons interact through the Hartree potential alone, and the constant in-plane kinetic energy is left out. The second subband lies 0.34 Ha above the first, well above the in-plane Fermi energy $\pi N=0.063$ Ha of a two-dimensional gas with both spins equally occupied, so occupying one subband is consistent.

With open boundaries the dipole is $m=0.013235$ e/bohr, and the potential step is $4\pi m=0.1663$ Ha/e. For $L=30$ bohr the correction is
\begin{equation}
\frac{2\pi(0.013235)^2\times50}{30}\ \text{Ha}
=1.834\ \text{mHa}=49.9\ \text{meV}.
\end{equation}
At the corrected density the electrostatic energy is 14.683 mHa for the isolated slab and 12.849 mHa for the periodic one. The difference is 1.834 mHa, as it should be.

The converged total energies per cell are as follows; the isolated slab has $-0.57827$ Ha.
\begin{center}
\begin{tabular}{ccc}
$L$ (bohr) & uncorrected (Ha) & corrected (Ha)\\
30 & $-0.58020$ & $-0.57827$\\
40 & $-0.57970$ & $-0.57827$\\
60 & $-0.57921$ & $-0.57827$
\end{tabular}
\end{center}
The corrected energy agrees with the isolated slab at each height, while the uncorrected one approaches it slowly from below.

At $L=30$ bohr the uncorrected dipole is $m_u=0.013919$ e/bohr, about 5\% larger than $m_c=0.013235$ e/bohr, since the false field polarizes the slab further. The converged energies differ by 1.929 mHa. This lies between the bounds 1.834 and 2.029 mHa of Eq.~(\ref{eq:bounds}), and Eq.~(\ref{eq:product}) also gives 1.929 mHa. From Eq.~(\ref{eq:mu}),
\begin{equation}
\frac{4\pi\alpha}{L}=1-\frac{m_c}{m_u}=1-\frac{0.013235}{0.013919}=0.049 ,
\end{equation}
so $\alpha\approx0.12$ bohr. Equation~(\ref{eq:product}) needs only a response that is linear in the field, whatever the size of $\alpha$ below $L/4\pi$; its agreement with the converged energy difference shows that the response to the false field is linear here.

The factor one half can be seen directly. In a fixed field $F=-4\pi m_c/L=-0.00554$ Ha/(e\,bohr) the calculation converges to the same density, but its energy is higher by 1.834 mHa, one further $2\pi m_c^2A/L$. We can also distort the converged orbital to $\psi+\eta(z-\langle z\rangle)\psi$ and normalize it again. With the energy term $2\pi m^2A/L$ the slope of the energy at $\eta=0$ is zero to about $10^{-8}$ Ha. With $4\pi m^2A/L$ it is $-0.016$ Ha, so that functional does not belong to the potential in use.

The force on the ionic sheet, from finite differences of the corrected energy, is $-0.0417$ Ha/bohr, in agreement with the full field. The dipole field contributes $-0.0055$ Ha/bohr of it; half that field would leave a visible discrepancy.

\subsection*{The energy from the eigenvalue}

The half must also survive when the energy is computed from the eigenvalue $\varepsilon$. Let $n$ and $n_+$ be the electronic and ionic number densities, $\bar\rho=n_+-n$, and let $\phi=\phi_{\rm per}+\phi_d$. With $t$ the kinetic energy of $\psi$,
\begin{equation}
N\varepsilon=Nt+\int n\,w\,dz-\int n\,\phi\,dz .
\end{equation}
The energy per area is $Nt+\int nw\,dz+\frac12\int(n_+-n)\phi\,dz$, where the last term already contains $2\pi m^2/L$. Eliminating $t$ gives
\begin{equation}
\frac EA=N\varepsilon+\int n\phi\,dz+\frac12\int(n_+-n)\phi\,dz
=N\varepsilon+\frac12\int(n_++n)\phi\,dz .
\end{equation}
For the example this reproduces $-0.57827$ Ha. Adding $2\pi m^2A/L$ once more would count it twice.

\section{Where the formula holds}

\textbf{The cut must lie in vacuum.} If it is moved to $z_c$, the charge to its left is taken from the next cell, at $z+L$, and the dipole becomes
\begin{equation}
m'=m+L\int_{-L/2}^{z_c}\bar\rho\,dz .
\end{equation}
In vacuum the integral is zero. In the example a cut at $z_c=-10$ bohr leaves $m=0.0132$ e/bohr unchanged, but a cut at $z_c=0$, inside the slab, gives about $-0.12$ e/bohr, which has no meaning for the surface.

\textbf{The slab must be neutral.} Otherwise $m$ depends on the origin, the constant $b$ no longer drops out, and the isolated slab has a field in its vacuum.

\textbf{The vacuum must be wide compared with $1/g_1$.} For a square cell this length is the side divided by $2\pi$. As a test with in-plane structure, take charges $+1$ and $-1$, smeared as Gaussians of width 0.8 bohr, in a square cell of side 6 bohr. They are 2 bohr apart along $z$ and half a side apart along $x$ and $y$. Here $m=2/36$ e/bohr, and at $L=12$ bohr the correction is $2\pi(2/36)^2\times36/12=0.0582$ Ha. The error left after correction is $2.4\times10^{-5}$ Ha at $L=12$ bohr and $1.0\times10^{-6}$ Ha at $L=15$ bohr. The decay rate between these heights is 1.046 bohr$^{-1}$, close to $g_1=2\pi/6=1.047$ bohr$^{-1}$, as Eq.~(\ref{eq:main}) predicts. The numerical check checks these results against open-boundary calculations.

\section*{Values computed for the example and the checks}
\begin{verbatim}
area per cell = 50.0 bohr^2, electrons per cell = 1.0
well depth = 0.80 Ha, well width = 2.0 bohr
ion sheet position = 1.0 bohr, width = 1.0 bohr
grid step = 0.10 bohr
isolated slab: energy = -0.5782719 Ha per cell
isolated slab: dipole per area m = 0.0132353 e/bohr
isolated slab: potential step = 0.166320 Ha/e
L = 30 bohr: E uncorrected = -0.5802011, corrected = -0.5782719 Ha
L = 40 bohr: E uncorrected = -0.5797003, corrected = -0.5782719 Ha
L = 60 bohr: E uncorrected = -0.5792122, corrected = -0.5782719 Ha
subband gap = 0.3365 Ha, in-plane Fermi energy = 0.0628 Ha
all following slab numbers are for L = 30 bohr
dipole: corrected m = 0.0132353, uncorrected m = 0.0139191 e/bohr
2 pi m^2 A/L = 1.83442 mHa = 49.917 meV
vacuum field, uncorrected cell = 0.005830 Ha/(e bohr)
same density: electrostatic energy isolated = 14.68349 mHa
same density: electrostatic energy periodic = 12.84907 mHa
same density: difference = 1.83442 mHa
field energy: cross term = -3.66884, square term = 1.83442 mHa
energy slope with 2 pi m^2 A/L: |slope| = 8.9e-09 Ha
energy slope with 4 pi m^2 A/L: slope = -0.01629 Ha
fixed field = -0.005544 Ha/(e bohr)
fixed field: energy = -0.5764374 Ha
fixed field minus corrected = 1.83442 mHa
ion force: finite difference = -0.041697 Ha/bohr
ion force: from full field = -0.041698 Ha/bohr
ion force: part from dipole field = -0.005544 Ha/bohr
energy from eigenvalue form = -0.5782719 Ha
converged energies: difference = 1.92925 mHa
lower bound = 1.83442, upper bound = 2.02886 mHa
linear-response product = 1.92919 mHa
m with cut at -10 bohr = 0.013235, at 0 bohr = -0.121950 e/bohr
3D example: side = 6.0, Gaussian width = 0.8 bohr
3D example: offsets x = y = 3.0, z = 2.0 bohr
3D example: isolated-layer energy = 0.46186042 Ha
3D L = 12 bohr: periodic = 0.40370644, correction = 0.05817764 Ha
3D L = 12 bohr: remaining error = 2.37e-05 Ha
3D L = 15 bohr: periodic = 0.41531934, correction = 0.04654211 Ha
3D L = 15 bohr: remaining error = 1.03e-06 Ha
3D L = 24 bohr: periodic = 0.43277160, correction = 0.02908882 Ha
3D L = 24 bohr: remaining error = 8.30e-11 Ha
3D decay rate = 1.0456, shortest in-plane G = 1.0472 1/bohr
\end{verbatim}
